# Mean pressure and residence time in compressible Poiseuille flow: verification in Python

```python
"""Isothermal compressible Poiseuille flow in a uniform tube.

Result under test: with end pressures p1 > p2 the volume-averaged pressure is
    <p> = (2/3) (p1^3 - p2^3) / (p1^2 - p2^2),   14/9 torr for 2 -> 1 torr,
and the mean residence time is V <p> / Q.
Symbols: V tube volume, Q throughput (pressure * mean speed * area),
R radius, L length, mu viscosity, U mean speed over the cross-section.
Reduced variables: y = p/p1, x = distance/L, k = reduced throughput.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

# ---------------- inputs of the example ----------------
torr = const.torr
p1, p2 = 2.0 * torr, 1.0 * torr
radius, length = 5.0e-3, 1.0
temperature = 423.0
viscosity = 2.3e-5            # rough value for nitrogen at this temperature
molar_mass = 0.028            # nitrogen, rounded
schmidt, prandtl = 0.75, 0.7  # rough values for a simple gas
area = np.pi * radius**2
volume = area * length
gas_rt = const.R * temperature / molar_mass   # pressure / mass density


def mean_pressure(a, b):
    return 2.0 / 3.0 * (a**3 - b**3) / (a**2 - b**2)


# ---------------- radial force balance, finite volumes ----------------
def radial_profile(slip_length, cells=1000):
    """Mean speed and momentum factor for R = mu = -dp/dx = 1."""
    dr = 1.0 / cells
    r = (np.arange(cells) + 0.5) * dr
    faces = np.arange(1, cells) * dr
    bands = np.zeros((3, cells))
    bands[0, 1:] = faces / dr
    bands[2, :-1] = faces / dr
    bands[1, :-1] -= faces / dr
    bands[1, 1:] -= faces / dr
    bands[1, -1] -= 1.0 / (dr / 2 + slip_length)
    u = solve_banded((1, 1), bands, -r * dr)
    mean = np.sum(2 * r * u) * dr
    return mean, np.sum(2 * r * u**2) * dr / mean**2


speed_coefficient, momentum_factor = radial_profile(0.0)
assert abs(speed_coefficient - 1 / 8) < 1e-5
assert abs(momentum_factor - 4 / 3) < 1e-4
for test_slip in (0.02, 0.1):
    assert abs(radial_profile(test_slip)[0] - (1 + 4 * test_slip) / 8) < 1e-5


# ---------------- axial pressure profile, boundary-value problem ----------
def solve_tube(outlet, slip=0.0, inertia=0.0):
    """Return profile y(x), reduced throughput k and the average of y."""
    def slope(x, y, par):
        k = par[0]
        return -k / ((y + slip) * (1 - inertia * k**2 / y**2))

    def ends(ya, yb, par):
        return np.array([ya[0] - 1.0, yb[0] - outlet])

    x = np.linspace(0, 1, 101)
    guess = (1 - (1 - outlet) * x)[None, :]
    sol = solve_bvp(slope, ends, x, guess, p=[(1 - outlet**2) / 2],
                    tol=1e-8, max_nodes=20000)
    assert sol.success, sol.message

    def profile(z):
        return sol.sol(z)[0]

    average = quad(profile, 0, 1, epsabs=1e-9, limit=200)[0]
    return profile, sol.p[0], average


speed_scale = p1 * radius**2 / (8 * viscosity * length)
profile, k_plain, y_average = solve_tube(p2 / p1)
average_numeric = y_average * p1
throughput_numeric = k_plain * speed_scale * p1 * area
average = mean_pressure(p1, p2)
arithmetic = (p1 + p2) / 2
throughput = area * radius**2 * (p1**2 - p2**2) / (16 * viscosity * length)
assert abs(average_numeric / average - 1) < 1e-6
assert abs(throughput_numeric / throughput - 1) < 1e-6
for z in (0.2, 0.5, 0.9):
    assert abs(profile(z)**2 - (1 - (1 - (p2 / p1)**2) * z)) < 1e-6

# another pressure ratio, and the form "arithmetic mean plus excess"
y_average_4 = solve_tube(0.25)[2]
assert abs(y_average_4 - mean_pressure(1.0, 0.25)) < 1e-6
assert abs(y_average_4 - (0.625 + 0.75**2 / (12 * 0.625))) < 1e-6

# exact value by symbolic integration, and the limit of a very low outlet
# (of the formula only: with 2 torr at the inlet the flow chokes when the
# outlet pressure is still near 0.1 torr, where the ratio is about 1.27)
s, a = sp.symbols("s a", positive=True)
exact = sp.integrate(sp.sqrt(4 - 3 * s), (s, 0, 1))
assert sp.simplify(exact - sp.Rational(14, 9)) == 0
ratio = (2 * sp.integrate(s**2, (s, a, 1)) / (1 - a**2)) / ((1 + a) / 2)
limit_ratio = sp.limit(ratio, a, 0)
assert limit_ratio == sp.Rational(4, 3)

# ---------------- residence time: follow the gas ----------------
flux = throughput_numeric / area    # pressure times mean speed


def transit_time(speed_factor):
    def velocity(t, z):
        place = min(max(z[0] / length, 0.0), 1.0)
        return [speed_factor * flux / (p1 * profile(place))]

    def leaves(t, z):
        return z[0] - length
    leaves.terminal = True
    run = solve_ivp(velocity, (0, 10.0), [0.0], events=leaves,
                    rtol=1e-9, atol=1e-11, max_step=1e-3)
    return run.t_events[0][0]


tau = (32 / 3 * viscosity * length**2 / radius**2
       * (p1**3 - p2**3) / (p1**2 - p2**2)**2)
tau_arithmetic = volume * arithmetic / throughput
plug_time = transit_time(1.0)
axis_time = transit_time(2.0)
assert abs(plug_time / tau - 1) < 1e-5
assert abs(volume * average / throughput / plug_time - 1) < 1e-5
assert abs(axis_time / (tau / 2) - 1) < 1e-5


# ---------------- random walk: parabolic speeds plus radial diffusion -----
def random_walk_times(walkers=2000, dt=1.0e-5):
    """Entry weighted by flux; moves that would cross the wall are refused,
    which keeps a uniform density over the cross-section uniform.
    Axial diffusion is left out: it hardly moves the mean time, but with it
    the spread would be about 3.2 ms."""
    rng = np.random.default_rng(7)
    grid = np.linspace(0, length, 1001)
    pressure = p1 * profile(grid / length)
    across = radius * np.sqrt(1 - np.sqrt(rng.random(walkers)))
    pos = np.vstack([across, np.zeros(walkers)])
    z = np.zeros(walkers)
    times, clock = [], 0.0
    while z.size and clock < 1.0:
        p = np.interp(z, grid, pressure)
        speed = 2 * flux / p * (1 - (pos**2).sum(axis=0) / radius**2)
        z_new = z + speed * dt
        diffusion = viscosity * gas_rt / p / schmidt
        trial = pos + np.sqrt(2 * diffusion * dt) * rng.standard_normal(
            pos.shape)
        allowed = (trial**2).sum(axis=0) < radius**2
        pos = np.where(allowed, trial, pos)
        out = z_new >= length
        if out.any():
            part = (length - z[out]) / (z_new[out] - z[out])
            times.extend(clock + dt * part)
            pos, z_new = pos[:, ~out], z_new[~out]
        z = z_new
        clock += dt
    assert len(times) == walkers
    return np.array(times)


walk = random_walk_times()
walk_mean, walk_spread = walk.mean(), walk.std(ddof=1)
walk_error = walk_spread / np.sqrt(walk.size)
assert abs(walk_mean - tau) < 5 * walk_error
assert walk_mean - tau_arithmetic > 5 * walk_error   # 1.5 torr is excluded

# ---------------- effects left out of the model ----------------
# Slip length: Maxwell's estimate, one mean free path. Kinetic theory (BGK)
# for a diffuse wall gives about 1.147 times that, so a is about 0.070 torr
# and slip raises the throughput by about 4.7 %.
path_times_p = viscosity * np.sqrt(np.pi * gas_rt / 2)
slip_pressure = 4 * path_times_p / radius
slip = slip_pressure / p1
# Inertia is estimated with a fixed Poiseuille profile (factor 4/3). It also
# reshapes the profile, which raises the effective factor to 2: throughput
# then changes by about -0.54 %, and the time is about 55.25 ms with Maxwell's
# slip length, or about 54.9 ms with the BGK one.
inertia = momentum_factor * speed_scale**2 / gas_rt
_, k_slip, y_slip = solve_tube(p2 / p1, slip=slip)
slip_formula = arithmetic + (p1 - p2)**2 / (12 * (arithmetic + slip_pressure))
assert abs(y_slip * p1 / slip_formula - 1) < 1e-6
assert abs(k_slip / k_plain - (1 + slip_pressure / arithmetic)) < 1e-6
_, k_inertia, y_inertia = solve_tube(p2 / p1, inertia=inertia)
_, k_full, y_full = solve_tube(p2 / p1, slip=slip, inertia=inertia)
tau_full = length * y_full / (k_full * speed_scale)
assert y_full * p1 > arithmetic

u_in, u_out = flux / p1, flux / p2
density_out = p2 / gas_rt
reynolds = density_out * u_out * 2 * radius / viscosity
mach_out = u_out / np.sqrt(1.4 * gas_rt)
entry_length = (0.6 + 0.056 * reynolds) * 2 * radius   # rough laminar rule
diffusion_out = viscosity / density_out / schmidt
peclet = u_out * length / diffusion_out
# friction alone; with expansion work the axis is about 1 K colder than the wall
heating = prandtl * u_out**2 / (3.5 * const.R / molar_mass)
sccm = throughput / (const.R * temperature) * (
    const.R * 273.15 / const.atm) * 1e6 * 60
place_arithmetic = brentq(lambda z: profile(z) * p1 - arithmetic, 0, 1)


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("inlet pressure", p1 / torr, "torr")
show("outlet pressure", p2 / torr, "torr")
show("tube radius", radius * 1e3, "mm")
show("tube length", length, "m")
show("temperature", temperature, "K")
show("viscosity (rough)", viscosity * 1e6, "uPa s")
show("molar mass", molar_mass * 1e3, "g/mol")
show("Schmidt number (rough)", schmidt)
show("Prandtl number (rough)", prandtl)
show("tube volume", volume * 1e6, "cm3")
print("exact average pressure:", exact, "torr")
show("average pressure, formula", average / torr, "torr", 7)
show("average pressure, boundary-value solution",
     average_numeric / torr, "torr", 7)
show("arithmetic mean pressure", arithmetic / torr, "torr")
show("ratio of the two means", average / arithmetic, "", 6)
print("ratio for vanishing outlet pressure (formula only):", limit_ratio)
show("pressure at mid-length", profile(0.5) * p1 / torr, "torr")
show("fraction of tube above arithmetic mean", place_arithmetic)
show("throughput", throughput, "Pa m3/s", 4)
show("throughput", throughput / torr * 1e3, "torr L/s", 4)
show("standard flow (273.15 K, 1 atm)", sccm, "sccm", 4)
show("mean speed at inlet", u_in, "m/s", 4)
show("mean speed at outlet", u_out, "m/s", 4)
show("residence time, closed form", tau * 1e3, "ms")
show("residence time, tracked plug", plug_time * 1e3, "ms")
show("transit time on the axis", axis_time * 1e3, "ms")
show("residence time if 1.5 torr is used", tau_arithmetic * 1e3, "ms")
show("error of that time", 100 * (tau_arithmetic / tau - 1), "%", 3)
show("random walk, mean time", walk_mean * 1e3, "ms", 4)
show("random walk, standard error", walk_error * 1e3, "ms", 2)
show("random walk, spread of times without axial diffusion", walk_spread * 1e3, "ms", 2)
show("mean free path at outlet", path_times_p / p2 * 1e6, "um", 3)
show("outlet mean free path / radius", path_times_p / p2 / radius, "", 3)
show("slip pressure a (Maxwell estimate)", slip_pressure / torr, "torr", 3)
show("average pressure with slip", y_slip * p1 / torr, "torr")
show("throughput change by slip", 100 * (k_slip / k_plain - 1), "%", 3)
show("average pressure with inertia (fixed profile)", y_inertia * p1 / torr, "torr")
show("throughput change by inertia (fixed profile)",
     100 * (k_inertia / k_plain - 1), "%", 2)
show("average pressure, slip and inertia (fixed profile)", y_full * p1 / torr, "torr")
show("residence time, slip and inertia (fixed profile)", tau_full * 1e3, "ms", 4)
show("change of residence time by both (fixed profile)", 100 * (tau_full / tau - 1), "%", 3)
show("Reynolds number", reynolds, "", 3)
show("Mach number at outlet", mach_out, "", 2)
show("entry length (rough)", entry_length * 1e3, "mm", 2)
show("diffusion coefficient at outlet (rough)",
     diffusion_out * 1e4, "cm2/s", 2)
show("axial Peclet number U L / D (rough)", peclet, "", 2)
show("heating scale of friction alone (rough)", heating, "K", 2)
print("every check passed")
```

It prints:

```
inlet pressure: 2 torr
outlet pressure: 1 torr
tube radius: 5 mm
tube length: 1 m
temperature: 423 K
viscosity (rough): 23 uPa s
molar mass: 28 g/mol
Schmidt number (rough): 0.75
Prandtl number (rough): 0.7
tube volume: 78.54 cm3
exact average pressure: 14/9 torr
average pressure, formula: 1.555556 torr
average pressure, boundary-value solution: 1.555556 torr
arithmetic mean pressure: 1.5 torr
ratio of the two means: 1.03704
ratio for vanishing outlet pressure (formula only): 4/3
pressure at mid-length: 1.5811 torr
fraction of tube above arithmetic mean: 0.58333
throughput: 0.2845 Pa m3/s
throughput: 2.134 torr L/s
standard flow (273.15 K, 1 atm): 108.8 sccm
mean speed at inlet: 13.59 m/s
mean speed at outlet: 27.17 m/s
residence time, closed form: 57.249 ms
residence time, tracked plug: 57.249 ms
transit time on the axis: 28.625 ms
residence time if 1.5 torr is used: 55.205 ms
error of that time: -3.57 %
random walk, mean time: 57.2 ms
random walk, standard error: 0.041 ms
random walk, spread of times without axial diffusion: 1.8 ms
mean free path at outlet: 76.6 um
outlet mean free path / radius: 0.0153
slip pressure a (Maxwell estimate): 0.0613 torr
average pressure with slip: 1.5534 torr
throughput change by slip: 4.09 %
average pressure with inertia (fixed profile): 1.556 torr
throughput change by inertia (fixed profile): -0.36 %
average pressure, slip and inertia (fixed profile): 1.5538 torr
residence time, slip and inertia (fixed profile): 55.16 ms
change of residence time by both (fixed profile): -3.66 %
Reynolds number: 12.5
Mach number at outlet: 0.065
entry length (rough): 13 mm
diffusion coefficient at outlet (rough): 2.9e+02 cm2/s
axial Peclet number U L / D (rough): 9.4e+02
heating scale of friction alone (rough): 0.5 K
every check passed
```
